\section*{When Surface States Accumulate Electrons on an n-Type Semiconductor}

\section{A surface that was supposed to be empty}

Suppose that a thin n-type layer with $5\times10^{16}$ donors per cm$^3$ is designed on the assumption that its surface is depleted. Surface states that take up $3.6\times10^{11}$ electrons per cm$^2$ empty a depth of $3.6\times10^{11}/5\times10^{16}$ cm, about 70 nm, and the designer counts on that skin to insulate. A metal placed on top is expected to rectify. If the layer has parameters like those of InAs, the model below gives the reverse. The surface holds an extra $1.1\times10^{12}$ electrons per cm$^2$, as many as 0.21 $\mu$m of the bulk contains. The skin is a shunt, and the metal is an ohmic contact.

The belief behind the faulty design is that surface states always deplete an n-type surface. The argument for it is simple. A surface has states in the gap, the donors have supplied electrons at higher energy, and the electrons drop into the surface states. The surface becomes negative and repels the remaining electrons. For a semiconductor whose surface states are neutral when filled to somewhere near midgap, this is correct.

The hidden premise is that the states must \emph{gain} electrons to reach equilibrium. Whether they do depends on the filling at which they are neutral. Let $E_N$ be the neutrality level: filled up to $E_N$, the surface states carry no net charge. What matters is whether $E_N$, placed with flat bands, lies below or above the bulk Fermi level $E_F$.

\section{The charge in the surface states}

Set $E_F=0$ and measure energies in eV. Let $z$ point into the semiconductor, let $E_C(z)$ be the conduction edge, with values $E_s$ at the surface and $E_b$ deep inside, and let $\Delta=E_N-E_C$ at the surface. Then $E_N=E_s+\Delta$.

States below $E_N$ are taken as donor-like: neutral when filled, positive when empty. States above $E_N$ are acceptor-like: neutral when empty, negative when filled. With a constant density $D$ per area and energy over a range that extends many $kT$ beyond both $E_N$ and $E_F$, and the Fermi function $f$, the charge per area in units of $+e$ is
\begin{align}
N_{ss}&=D\int_{-\infty}^{E_N}(1-f)\,dE-D\int_{E_N}^{\infty}f\,dE\nonumber\\
&=D\,kT\left[\ln\!\left(1+e^{E_N/kT}\right)-\ln\!\left(1+e^{-E_N/kT}\right)\right]\nonumber\\
&=D\,E_N=D(E_s+\Delta).
\label{nss}
\end{align}
The last line uses $1+e^{x}=e^{x}(1+e^{-x})$. If $E_N$ lies above $E_F$, the states have lost electrons and are positive.

\section{Why the sign follows}

Write the permittivity as $\varepsilon$ and put $K=e/\varepsilon$. The conduction edge follows $-e$ times the electrostatic potential, so Poisson's equation for ionized donors, electrons and holes becomes
\begin{equation}
E_C''=K\,r(E_C),\qquad r=N_D-n+p .
\label{poisson}
\end{equation}
The electric field is $E_C'/e$. With no field outside a free surface, Gauss's law gives
\begin{equation}
E_C'(0)=K N_{ss}.
\label{gauss}
\end{equation}
Positive surface charge makes $E_C$ rise inward, which means that the bands bend down towards the surface.

Multiply (\ref{poisson}) by $E_C'$ and integrate from the bulk, where $E_C'=0$, to the surface:
\begin{equation}
\tfrac12 E_C'(0)^2=K\,[W(E_s)-W(E_b)],\qquad \frac{dW}{dE_C}=r .
\label{first}
\end{equation}
Here $W=N_DE_C+P_e+P_h$, with $P_e$ and $P_h$ the pressures of the electron and hole gases. This follows because a gas obeys $dP/d\mu=n$, and raising $E_C$ lowers the electrons' chemical potential measured from their band edge while raising that of the holes.

Raising $E_C$ removes electrons and adds holes, so $r$ increases with $E_C$. It vanishes at $E_b$, where the bulk is neutral. Hence $W$ has its single minimum at $E_b$. By the same integral taken to any depth, $E_C'$ cannot vanish before $E_C$ reaches $E_b$, so the edge runs monotonically from $E_s$ to $E_b$. Its slope has the sign of $E_b-E_s$. Equations (\ref{nss}), (\ref{gauss}) and (\ref{first}) combine into
\begin{equation}
D(E_s+\Delta)=\operatorname{sgn}(E_b-E_s)\sqrt{\frac{2[W(E_s)-W(E_b)]}{K}} .
\label{balance}
\end{equation}

The left side rises with $E_s$ and the right side falls, so there is one solution. At $E_s=E_b$ the right side is zero and the left is $D(E_b+\Delta)$. At $E_s=-\Delta$ the left side is zero. The solution therefore lies between $E_b$ and $-\Delta$:
\begin{equation}
\begin{aligned}
E_b+\Delta>0&\;\Rightarrow\;E_s<E_b\quad\text{(accumulation)},\\
E_b+\Delta<0&\;\Rightarrow\;E_s>E_b\quad\text{(depletion)}.
\end{aligned}
\label{rule}
\end{equation}
The quantity $E_b+\Delta$ is the neutrality level with flat bands, measured from $E_F$. Numerical solutions of (\ref{poisson}) with (\ref{gauss}) obeyed this rule in all sixteen combinations of $\Delta=-0.2,\,0.02,\,0.1,\,0.2$ eV with donor densities of $10^{16}$, $5\times10^{16}$, $5\times10^{17}$ and $5\times10^{18}$ cm$^{-3}$.

The number of states controls the amount of bending. For small bending, expand $W$ about its minimum and define a screening length by $1/\lambda^2=K\,r'(E_b)$. The right side of (\ref{balance}) becomes $(E_b-E_s)/(K\lambda)$, and solving the linear equation gives
\begin{equation}
E_b-E_s=\frac{DK\lambda}{1+DK\lambda}\,(E_b+\Delta).
\end{equation}
With few states the bands stay nearly flat wherever $E_N$ lies. In the opposite limit of very many states, (\ref{balance}) forces $E_s\to-\Delta$, which pins $E_N$ at $E_F$.

\section{How a neutrality level can lie above the conduction edge}

It may seem odd that states associated with a gap should be neutral when filled to a level outside it. The gap of a crystal, however, is the distance between the extreme band edges, while surface states are spread over all wavevectors $\mathbf k$ parallel to the surface. A toy model shows what this allows.

At each $\mathbf k$, let the crystal be a chain of sites with energy $\epsilon$ and alternating hoppings $t_1<t_2$. Cut a strong bond, so that the chain starts with the weak one. A state at energy $\epsilon$ on the odd sites must satisfy $t_1\psi_1+t_2\psi_3=0$ at site 2, and likewise further in. Its amplitude shrinks by $-t_1/t_2$ per cell, so it is bound to the surface. The bulk bands at this $\mathbf k$ have energies $\epsilon\pm|t_1+t_2e^{iq}|$, with edges $\epsilon\pm(t_2-t_1)$. The surface state sits at midgap.

Reversing the sign of a wavefunction on every second site turns an energy $\epsilon+x$ into $\epsilon-x$ and leaves all site densities unchanged. The valence and conduction states therefore have equal densities $\rho_v$ on each site. Completeness requires $2\rho_v+\rho_s=1$, where $\rho_s$ is the density of the surface state, so
\begin{equation}
\rho_v=\tfrac12-\tfrac12\rho_s .
\end{equation}
Summed over sites, the filled valence band lacks half an electron per spin near the surface. For two spins, the surface has charge $+e$ when the state is empty and $-e$ when it is full. It is neutral when half filled. Over the whole zone, at zero temperature, $E_N$ is then the median of the midgap energies.

Now let the conduction edge have a deep, narrow valley at $\mathbf k=0$. With $g=[(1+\cos k_x)(1+\cos k_y)/4]^2$, where $k_x$ and $k_y$ are in units of the inverse lattice spacing, take edges $E_g+1.6(1-g)$ and $-0.8(1-g)$ in eV. The midgap energy is $E_g/2+0.4(1-g)$. Over most of the zone $g$ is small, while the valley bottom is at $E_g$, so
\begin{equation}
E_N-E_C\approx0.4\ \text{eV}-\tfrac12E_g .
\end{equation}
For $E_g=0.35$ eV this is about $+0.2$ eV, and diagonalizing the chains gives $+0.22$ eV. With the same dispersion and $E_g=1.4$ eV the result is $-0.31$ eV, inside the gap. The valley holds too little of the zone to pull the median down with it. A surface state elsewhere in the zone can lie above the valley bottom and still be bound, because an ideal surface conserves $\mathbf k$. The model shows a mechanism; it does not predict the level of a given material. Its states end less than 0.01 eV above the median, so their density is far from the constant $D$ of (\ref{nss}), and at 300 K half filling lies about 0.02 eV lower, at $+0.20$ and $-0.33$ eV.

\section{A pair of surfaces that differ in one number}

Take a gap of 0.35 eV, an electron mass of 0.023, a hole mass of 0.4, a relative permittivity of 15, $N_D=5\times10^{16}$ cm$^{-3}$, 300 K and $D=3\times10^{13}$ eV$^{-1}$cm$^{-2}$. The bulk edge is at $E_b=+0.009$ eV. Everything is held fixed except $\Delta$.

For $\Delta=+0.2$ eV, (\ref{balance}) gives $E_s=-0.164$ eV. The edge has bent down by 0.17 eV and lies below the Fermi level. The states have lost
\begin{equation}
N_{ss}=3\times10^{13}\,(0.2-0.1642)\ \text{cm}^{-2}=1.07\times10^{12}\ \text{cm}^{-2}
\end{equation}
electrons, which are now in the accumulation layer. With $K=1.206$ V\,nm, the surface field is $1.206\times0.01074=0.0130$ V/nm, or 0.13 MV/cm. The semiclassical electron density at the surface is $1.1\times10^{18}$ cm$^{-3}$, about twenty times the doping. In a quantum treatment with a hard wall, the density vanishes at the wall itself and has a lower maximum several nanometres inside.

For $\Delta=-0.2$ eV the edge rises to $+0.188$ eV, the states hold $3.6\times10^{11}$ extra electrons per cm$^2$, and the surface electron density falls to $6\times10^{13}$ cm$^{-3}$. This is the familiar depleted surface, except that the narrow gap lets holes collect at its outer edge. Their density there is $1.2\times10^{16}$ cm$^{-3}$, below the doping but far above that of the electrons.

A positive $\Delta$ does not by itself guarantee accumulation. Doping lowers $E_b$, and the sign changes when $E_b=-\Delta$. For $\Delta=0.2$ eV the parabolic band puts this crossover at $1.4\times10^{18}$ cm$^{-3}$. At $5\times10^{18}$ cm$^{-3}$ the bulk edge is at $-0.46$ eV. With flat bands $E_N$ would lie at $-0.26$ eV, below $E_F$, so the bands bend \emph{up}, by 0.19 eV. The surface edge is still 0.27 eV below $E_F$, so the surface has fewer electrons than the bulk but is far from empty. These are parabolic-band values, and here the Fermi energy exceeds the gap. A nonparabolic band, $\hbar^2k^2/2m=E(1+\alpha E)$ with $\alpha=1/E_g$, puts the bulk edge at about $-0.26$ eV and leaves an upward bending of only about 0.04 eV. Conversely, a level inside the gap can accumulate electrons if the doping is so light that $E_F$ lies below it.

On p-type material with $5\times10^{16}$ acceptors per cm$^3$, the states with $\Delta=+0.2$ eV bend the bands down by 0.38 eV. The semiclassical surface electron density is $1.0\times10^{18}$ cm$^{-3}$, which is an inversion layer.

\section{What a metal does}

Let a metal of work function $\phi_M$ face the semiconductor, of electron affinity $\chi$, across a layer of thickness $\delta$ and permittivity $\varepsilon_i$. The vacuum level is at $\phi_M$ on the metal side and at $\chi+E_s$ on the other. The semiconductor side carries $N_{ss}+N_{sc}$, where $N_{sc}$ is its space charge per area, and the metal carries the opposite charge. The field in the layer, counted towards the semiconductor, is $-e(N_{ss}+N_{sc})/\varepsilon_i$, and an electron's energy rises along the field. With $B=e\delta/\varepsilon_i$,
\begin{equation}
\chi+E_s-\phi_M=-B\,[D(E_s+\Delta)+N_{sc}] .
\end{equation}
Collect the terms in $E_s$ and divide by $1+BD$:
\begin{equation}
E_s=S(\phi_M-\chi)-(1-S)\Delta-SB\,N_{sc},\qquad S=\frac{1}{1+BD}.
\label{barrier}
\end{equation}

Without states, $S=1$ and, apart from the space charge, the barrier is $\phi_M-\chi$. With many states it tends to $-\Delta$, whatever the metal. Take $\phi_M=5.1$ eV, $\chi=4.9$ eV, $\delta=0.5$ nm, a relative layer permittivity of 2 and $D=2\times10^{14}$ eV$^{-1}$cm$^{-2}$. Then $B=1.206\times15\times0.5/2=4.52$ V\,nm$^2$, $BD=9.05$ and $S=0.0995$. For $\Delta=+0.2$ eV, neglecting $N_{sc}$,
\begin{equation}
E_s\approx0.0995\times0.2-0.9005\times0.2=-0.160\ \text{eV}.
\end{equation}
The full solution gives $-0.156$ eV. A metal that would make a 0.2 eV barrier on a surface without states here leaves the surface accumulated. For $\Delta=-0.2$ eV the same metal has a barrier of 0.198 eV.

The states must be numerous enough. Setting $E_s=E_b$ and $N_{sc}=0$ in (\ref{barrier}) gives the border of accumulation, which can be read in two ways:
\begin{equation}
\phi_M=\chi+\frac{E_b+(1-S)\Delta}{S},\qquad
BD=\frac{\phi_M-\chi-E_b}{\Delta+E_b}.
\end{equation}
At the chosen $D$, the work function would have to reach 6.8 eV, above the rough range of 2 to 6 eV for elemental metals. At the chosen metal, $BD$ must exceed $0.191/0.209=0.91$, so about $2\times10^{13}$ states per eV and cm$^2$ suffice.

\section{From a missing barrier to an ohmic contact}

Let $E_{\max}$ be the highest conduction edge on the way to the metal. Electrons with enough energy $E_z$ in the normal motion pass it. For the normal motion $v_z\,dk_z=dE_z/\hbar$, and the parallel motion has $m/(2\pi\hbar^2)$ states per area, energy and spin. The one-way current density is
\begin{equation}
J=\frac{2e}{h}\frac{m}{2\pi\hbar^2}\int_{E_{\max}}^{\infty}\!dE_z\int_0^\infty\!dE_\parallel\, f(E_z+E_\parallel-eV),
\end{equation}
where $V$ raises the semiconductor's Fermi level above the metal's. The opposite flow, set by the metal, is the same integral with $V=0$ in $f$, and it cancels $J$ at $V=0$. The voltage may also shift $E_{\max}$, but this moves the lower limit of both integrals together. Their integrands are equal at $V=0$, so the shift does not change the net current to first order, and only the change of $f$ counts. Since $df/dV=-e\,\partial f/\partial E_\parallel$, the inner integral of the derivative is $ef(E_z)$ at $V=0$, and the conductance per area is
\begin{align}
G&=\frac{2e^2}{h}\frac{m}{2\pi\hbar^2}\int_{E_{\max}}^\infty f(E_z)\,dE_z\nonumber\\
&=\frac{2e^2}{h}\frac{m}{2\pi\hbar^2}\,kT\ln\!\left(1+e^{-E_{\max}/kT}\right).
\label{G}
\end{align}

With accumulation, the highest edge is the bulk edge itself, $E_{\max}=E_b$. Bending the bands further down does not improve the contact, because electrons must still come from the bulk. In the control, $E_{\max}=0.198$ eV. The ratio of the conductances is
\begin{equation}
\frac{\ln(1+e^{-0.0093/0.02585})}{\ln(1+e^{-0.1983/0.02585})}
=\frac{0.529}{4.7\times10^{-4}}\approx1100 .
\end{equation}
The contact resistances are $2.0\times10^{-7}$ and $2.2\times10^{-4}$ $\Omega$\,cm$^2$. Both values assume that the arriving electrons are in equilibrium with the bulk. This is a good assumption behind a barrier that turns most of them back. Without a barrier nearly all of them leave, and the electrons near the contact are no longer in equilibrium with the bulk. The first value then fixes only the order of magnitude. It is too high by about a factor of two if scattering in the bulk is isotropic and the mean free path does not depend on energy. If the scattering is elastic and the mean free path grows as the square of the energy, it is instead too low by about a factor of 1.5.

Equation (\ref{G}) leaves out tunnelling and quantum reflection. Including them, with an interface layer transparent to electrons and a free-electron metal whose band bottom lies 5.5 eV below $E_F$, changes the first resistance by about 1\% and lowers the second to $7.2\times10^{-5}$ $\Omega$\,cm$^2$. The ratio drops to about 360. These are parabolic-band values; a nonparabolic band with $\alpha=1/E_g$ gives $2.2\times10^{-7}$ and $6.6\times10^{-5}$ $\Omega$\,cm$^2$, a ratio of about 300. Image-force lowering of the control barrier, 0.02 eV, would increase its over-barrier current by a further factor of 2.2. If that factor applied to the whole current, the ratio would still be about 160.

For a mobility of $2\times10^4$ cm$^2$/Vs, the accumulated contact has roughly the resistance of 0.32 $\mu$m of the semiconductor, and the control that of 115 $\mu$m. The one-way current over the edge at $V=0$, which sets the scale of current at which the response stops being linear in this over-barrier picture, is $1.5\times10^5$ A/cm$^2$ for the first and 120 A/cm$^2$ for the second. At $10^4$ A/cm$^2$ the accumulated contact drops roughly 2 mV, well below $kT/e$, and responds linearly. That is the sense in which it is ohmic. The low resistance depends on the transparent interface layer. If electrons had to tunnel through 0.5 nm of a material whose band edge lies 1 eV above $E_F$, with the free-electron mass in the layer, the accumulated contact would have about $1.6\times10^{-5}$ $\Omega$\,cm$^2$, some eighty times more. The factor depends strongly on that mass: it is about 12 for a mass of 0.5 and about 5 for 0.3. Accumulation removes the barrier in the semiconductor, not one in the layer.

The conclusion concerns n-type material. On p-type material the same states put an inversion layer between the metal and the holes, and (\ref{G}) says nothing about how current crosses it.

\section{Beside real InAs and InN}

The gap, mass and permittivity are rough values for InAs, whose surfaces commonly carry electron layers of order $10^{12}$ cm$^{-2}$ and on which metals commonly make ohmic contact to n-type material. The state densities and $\Delta$ are round choices. InN also commonly shows surface accumulation, with larger sheet densities, but its parameters differ and these numbers do not describe it. Real InAs breaks the parabolic-band assumption: a nonparabolic band with $\alpha=1/E_g$ raises the calculated sheet density by 23\% and moves the crossover doping to $3\times10^{18}$ cm$^{-3}$; with $\alpha=2.2$ eV$^{-1}$ these become 18\% and $2.6\times10^{18}$ cm$^{-3}$. Confinement in the narrow accumulation layer, treated with a hard wall and a parabolic band, lowers the sheet density by 24\%. These two corrections were computed separately, so their joint effect is not known from them. Cooling to 77 K lowers it by 4\%. None of the three changes the sign. The assumption that can remove the effect is the supply of states: a clean cleaved InAs surface can have none in the relevant range, and its bands are then nearly flat. Oxides, adsorbates and fixed charge can shift the balance either way. The numerical output below lists the values for both surfaces and both contacts.

\section*{Calculated quantities}
\begin{verbatim}
T 300 K, kT 0.02585 eV; gap 0.35 eV
masses e 0.023, h 0.4; permittivity 15.0
donors 5.0e+16 cm^-3; K 1.2063 V nm
surface states 3.0e+13 /(eV cm^2)
bulk E_C - E_F: 0.0093 eV
toy zone, gap 0.35 eV: E_N - E_C = +0.216 eV
toy zone, gap 1.4 eV: E_N - E_C = -0.307 eV
toy: electrons per spin missing, state empty: 0.500
FREE SURFACE, E_N - E_C = +0.2 eV
  surface E_C - E_F: -0.1642 eV
  band bending (surface - bulk): -0.1735 eV
  state charge: +1.074e+12 e/cm^2
  surface field E_C'/e: +0.1296 MV/cm
  surface electron density: 1.087e+18 cm^-3
FREE SURFACE, E_N - E_C = -0.2 eV
  surface E_C - E_F: +0.1880 eV
  band bending (surface - bulk): +0.1787 eV
  state charge: -3.602e+11 e/cm^2
  surface field E_C'/e: -0.0435 MV/cm
  surface electron density: 6.080e+13 cm^-3
crossover doping, parabolic: 1.447e+18 cm^-3
crossover doping, nonparabolic: 2.982e+18 cm^-3
donors 5e18 cm^-3: bulk E_C - E_F -0.4624 eV
  band bending +0.1914 eV
p-type, acceptors 5.0e+16 cm^-3:
  band bending -0.3837 eV
  surface electron density 1.037e+18 cm^-3
NEGLECTED EFFECTS, accumulated surface
  nonparabolic: bending -0.1735 eV, sheet 1.325e+12 cm^-2
  77 K: bending -0.1462 eV, sheet 1.028e+12 cm^-2
  subbands: bending -0.1818 eV, sheet 8.166e+11 cm^-2
  lowest subband - E_F: -0.0600 eV
METAL: work function 5.1 eV, affinity 4.9 eV
interface states 2.0e+14 /(eV cm^2)
layer 0.5 nm, permittivity 2.0; S = 0.0995
barrier without states: +0.200 eV
work function for flat bands: 6.80 eV
CONTACT, E_N - E_C = +0.2 eV
  E_C - E_F: formula -0.1602 eV, full -0.1557 eV
  resistance over the edge: 1.963e-07 ohm cm^2
  with tunnelling, reflection: 1.989e-07 ohm cm^2
  equal semiconductor length: 0.319 um
  one-way current over the edge: 1.502e+05 A/cm^2
CONTACT, E_N - E_C = -0.2 eV
  E_C - E_F: formula +0.2000 eV, full +0.1983 eV
  resistance over the edge: 2.230e-04 ohm cm^2
  with tunnelling, reflection: 7.188e-05 ohm cm^2
  equal semiconductor length: 115 um
  one-way current over the edge: 1.159e+02 A/cm^2
mobility used: 20000 cm^2/Vs
image lowering, control barrier: 0.0208 eV, factor 2.24
\end{verbatim}
